# An exact 90° ferroelectric wall at half the 180° wall energy: verification in Python

```python
"""
Result under test: for the two-component ferroelectric energy density
  f = -a(Px^2+Py^2)/2 + b(Px^4+Py^4)/4 + 3b Px^2 Py^2/2 + g|grad P|^2/2
the 90 degree wall Px = P0(1-tanh(s/l))/2, Py = P0(1+tanh(s/l))/2 is exact,
costs a P0^2 l/3, and this is half of the least 180 degree wall energy.
Symbols: P0 = sqrt(a/b) domain polarization, l = sqrt(2g/a) wall length,
s = coordinate along the wall normal, k = coupling in k b Px^2 Py^2/2 (k = 3
in the model), u = (Px+Py)/sqrt2 and v = (Px-Py)/sqrt2.
Reduced units: a = b = 1, g = 1/2, so P0 = l = 1; energy unit a P0^2 l.
"""
import numpy as np
import sympy as sp
from scipy.constants import epsilon_0, e as electron_charge
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import minimize, minimize_scalar


def landau(px, py, a=1.0, b=1.0, k=3.0):
    return (-a * (px**2 + py**2) / 2 + b * (px**4 + py**4) / 4
            + k * b * px**2 * py**2 / 2)


def integrate(values, grid):
    return float(np.sum((values[1:] + values[:-1]) * np.diff(grid)) / 2)


# ---------- symbolic check of the field equations and factorization ----------
A, B, G = sp.symbols("a b g", positive=True)
S, X, Y = sp.symbols("s x y", real=True)
F = (-A * (X**2 + Y**2) / 2 + B * (X**4 + Y**4) / 4
     + sp.Rational(3, 2) * B * X**2 * Y**2)
T = sp.tanh(S / sp.sqrt(2 * G / A))
PX = sp.sqrt(A / B) * (1 - T) / 2
PY = sp.sqrt(A / B) * (1 + T) / 2
for component, variable in ((PX, X), (PY, Y)):
    residual = (G * sp.diff(component, S, 2)
                - sp.diff(F, variable).subs({X: PX, Y: PY}))
    assert sp.simplify(sp.expand(residual)) == 0
U, V = (X + Y) / sp.sqrt(2), (X - Y) / sp.sqrt(2)
V0SQ = A / (2 * B)
squares = B / 2 * ((U**2 - V0SQ)**2 + (V**2 - V0SQ)**2)
assert sp.simplify(sp.expand(F + A**2 / (4 * B) - squares)) == 0


# ---------- free relaxation of both components in reduced units ----------
def relax(start, h, k=3.0):
    first, last = start[0], start[-1]

    def energy_and_slope(flat):
        p = np.vstack([first, flat.reshape(-1, 2), last])
        x, y = p[:, 0], p[:, 1]
        step = np.diff(p, axis=0)
        energy = 0.25 * np.sum(step**2) / h + h * np.sum(landau(x, y, k=k) + 0.25)
        slope = h * np.column_stack([-x + x**3 + k * x * y**2,
                                     -y + y**3 + k * y * x**2])
        slope[1:] += 0.5 * step / h
        slope[:-1] -= 0.5 * step / h
        return energy, slope[1:-1].ravel()

    found = minimize(energy_and_slope, start[1:-1].ravel(), jac=True,
                     method="L-BFGS-B",
                     options=dict(maxiter=15000, maxfun=20000, maxcor=30,
                                  ftol=1e-15, gtol=1e-8))
    return found.fun, np.vstack([first, found.x.reshape(-1, 2), last])


grid = np.linspace(-10, 10, 201)
h = grid[1] - grid[0]
rng = np.random.default_rng(4)
ramp = np.clip((grid + 4) / 8, 0, 1)
start90 = np.column_stack([1 - ramp, ramp])
start90[1:-1] += 0.05 * rng.standard_normal((199, 2))
start180 = np.column_stack([-np.tanh(grid), 0.5 / np.cosh(grid)])
start180[0], start180[-1] = (1, 0), (-1, 0)
relaxed90, shape90 = relax(start90, h)
relaxed180, shape180 = relax(start180, h)
# the grid replaces derivatives by differences: relative error of order h^2/30
assert abs(relaxed90 - 1 / 3) < 1e-3 / 3
assert abs(relaxed180 - 2 / 3) < 2e-3 / 3
normal_drift = np.max(np.abs(shape90.sum(axis=1) / np.sqrt(2) - np.sqrt(0.5)))
assert normal_drift < 1e-3

# coupling above 3 binds the two kinks, coupling below 3 drives them apart
bound_energy, bound_shape = relax(start180, h, k=3.5)
split_energy, split_shape = relax(start180, h, k=2.5)
bound_py = np.max(np.abs(bound_shape[:, 1]))
split_py = np.max(np.abs(split_shape[:, 1]))
assert bound_py < 0.02 and split_py > 0.9
assert abs(bound_energy - 2 / 3) < 2e-3 and split_energy < 2 / 3 - 0.01

# ---------- 180 degree family: two kinks at any separation ----------
fine = np.linspace(-20, 20, 8001)
overlaps = []
for separation in (0.0, 1.0, 3.0, 8.0):
    left = np.tanh(fine + separation / 2)
    right = np.tanh(fine - separation / 2)
    px, py = -(left + right) / 2, (left - right) / 2
    slopes = np.gradient(px, fine)**2 + np.gradient(py, fine)**2
    energy = integrate(0.25 * slopes + landau(px, py) + 0.25, fine)
    assert abs(energy - 2 / 3) < 1e-4
    overlaps.append(integrate(px**2 * py**2, fine))
assert np.all(np.diff(overlaps) > 0)


# ---------- stiffness against a component absent from the wall ----------
def lowest_stiffness(p_squared, x):
    dx = x[1] - x[0]
    diagonal = 1 / dx**2 - 1 + 3 * p_squared
    return eigh_tridiagonal(diagonal, np.full(len(x) - 1, -0.5 / dx**2),
                            select="i", select_range=(0, 0))[0][0]


zgrid = np.linspace(-12, 12, 1201)
tz = np.tanh(zgrid)
stiff90 = lowest_stiffness(((1 - tz)**2 + (1 + tz)**2) / 4, zgrid)
stiff180 = lowest_stiffness(tz**2, zgrid)
nu = (np.sqrt(13) - 1) / 2
assert abs(stiff90 - (4 - nu**2) / 2) < 1e-3 and abs(stiff180) < 1e-3

# ---------- worked example: rough values, regime of PbTiO3 at 300 K ----------
P0 = 0.75                    # C/m^2
eps_long, eps_trans = 80.0, 120.0
g = 1.0e-10                  # J m^3/C^2
cell = 0.40e-9               # m
a = 1 / (2 * epsilon_0 * (eps_long - 1))
b = a / P0**2
length = np.sqrt(2 * g / a)
sigma90 = a * P0**2 * length / 3
sigma180 = 2 * sigma90
nodes, weights = np.polynomial.legendre.leggauss(200)


def path90(q):
    return (P0 / np.sqrt(2) + q) / np.sqrt(2), (P0 / np.sqrt(2) - q) / np.sqrt(2)


def path180(q):
    return q, 0 * q


def straight_wall(path, q_end, density, gradient=g):
    """Least energy of a wall in which only the coordinate q varies."""
    excess = density(*path(q_end * nodes)) - density(*path(q_end))
    assert np.min(excess) > -1e-6 * np.max(excess)
    return q_end * np.sum(weights * np.sqrt(2 * gradient * np.maximum(excess, 0)))


def model(px, py):
    return landau(px, py, a, b)


v0 = P0 / np.sqrt(2)
assert abs(straight_wall(path90, v0, model) / sigma90 - 1) < 1e-6
assert abs(straight_wall(path180, P0, model) / sigma180 - 1) < 1e-6

# unequal permittivities move the coupling away from 3; the ratio taken here is
# that of straight walls, with the Ising wall as the 180 degree wall. Below k = 3,
# without strain or charge, the 180 degree wall opens into two 90 degree walls,
# and the ratio of least energies stays one half
k_real = 1 + 2 * (eps_long - 1) / (eps_trans - 1)


def unequal(px, py):
    return landau(px, py, a, b, k_real)


dp = 1e-3 * P0
curv_trans = (unequal(P0, dp) - 2 * unequal(P0, 0) + unequal(P0, -dp)) / dp**2
curv_long = (unequal(P0 + dp, 0) - 2 * unequal(P0, 0) + unequal(P0 - dp, 0)) / dp**2
assert abs(curv_trans * epsilon_0 * (eps_trans - 1) - 1) < 1e-4
assert abs(curv_long * epsilon_0 * (eps_long - 1) - 1) < 1e-4
sigma90_k = straight_wall(path90, v0, unequal)
sigma180_k = straight_wall(path180, P0, unequal)
assert abs(sigma90_k / sigma180_k - np.sqrt(1 + k_real) / 4) < 1e-6

# electrostriction with isotropic elasticity, rough constants
Q11, Q12, Q44 = 0.09, -0.03, 0.07       # m^4/C^2, Q44 for engineering shear
young, poisson = 150e9, 0.30


def tangential_strain(px, py, tangent):
    tx, ty = tangent
    in_plane = (tx**2 * (Q11 * px**2 + Q12 * py**2)
                + ty**2 * (Q11 * py**2 + Q12 * px**2) + tx * ty * Q44 * px * py)
    return in_plane, Q12 * (px**2 + py**2)


def plane_stress(e1, e2):
    return young / (2 * (1 - poisson**2)) * (e1**2 + e2**2 + 2 * poisson * e1 * e2)


lame = young * poisson / ((1 + poisson) * (1 - 2 * poisson))
shear = young / (2 * (1 + poisson))
free_normal = minimize_scalar(
    lambda n: (lame / 2 * (0.01 - 0.004 + n)**2
               + shear * (0.01**2 + 0.004**2 + n**2)) / 1e7)
assert abs(free_normal.fun * 1e7 / plane_stress(0.01, -0.004) - 1) < 1e-6


def elastic(px, py, tangent):
    here = tangential_strain(px, py, tangent)
    domain = tangential_strain(P0, 0.0, tangent)
    return plane_stress(here[0] - domain[0], here[1] - domain[1])


tan90, tan180 = (np.sqrt(0.5), -np.sqrt(0.5)), (1.0, 0.0)
assert np.allclose(tangential_strain(P0, 0.0, tan90),
                   tangential_strain(0.0, P0, tan90), atol=1e-12)
mismatch001 = (tangential_strain(P0, 0.0, tan180)[0]
               - tangential_strain(0.0, P0, tan180)[0])
tf = np.tanh(fine)
frozen90 = length * integrate(elastic(P0 * (1 - tf) / 2, P0 * (1 + tf) / 2, tan90), fine)
frozen180 = length * integrate(elastic(-P0 * tf, 0 * tf, tan180), fine)
strained90 = straight_wall(path90, v0, lambda x, y: model(x, y) + elastic(x, y, tan90))
strained180 = straight_wall(path180, P0, lambda x, y: model(x, y) + elastic(x, y, tan180))
assert abs(strained90 / (sigma90 * np.sqrt(1 + 2 * frozen90 / sigma90)) - 1) < 1e-5
assert abs(strained180 / (sigma180 * np.sqrt(1 + 2 * frozen180 / sigma180)) - 1) < 1e-5

# sixth-order term: same P0 and longitudinal permittivity, Curie-Weiss origin
T_use, T_zero, curie = 300.0, 750.0, 1.5e5   # K, rough
a6 = (T_zero - T_use) / (epsilon_0 * curie)
c6 = (2 * a - 2 * a6) / (2 * P0**4)
b6 = (a6 - c6 * P0**4) / P0**2


def sextic(px, py):
    return -a6 * px**2 / 2 + b6 * px**4 / 4 + c6 * px**6 / 6


curv6 = (sextic(P0 + dp, 0) - 2 * sextic(P0, 0) + sextic(P0 - dp, 0)) / dp**2
slope6 = (sextic(P0 + dp, 0) - sextic(P0 - dp, 0)) / (2 * dp)
assert abs(curv6 / (2 * a) - 1) < 1e-3 and abs(slope6) < 1e-4 * a * P0
sigma180_sextic = straight_wall(path180, P0, sextic)

# gradient coefficient of the 90 degree wall set to half that of the other
gradient_ratio = 0.5
ratio_gradient = straight_wall(path90, v0, model, gradient_ratio * g) / sigma180


# discrete planes: wall centred on a plane or between two planes, strain left out.
# The strain energy above shortens l of the 180 degree wall to about 0.31 nm, less than
# the plane spacing; the same chain then gives a barrier of about 30 mJ/m2 and a
# wall energy of about 210 mJ/m2, below the continuum value with strain
def lattice_wall(spacing, between):
    half = int(np.ceil(15 / spacing))
    x = (np.arange(-half, half) + 0.5 if between else np.arange(-half, half + 1)) * spacing
    p = np.tanh(x)
    off = np.full(len(x) - 1, -0.5 / spacing)
    for _ in range(30):
        full = np.concatenate([[-1.0], p, [1.0]])
        force = (0.5 * (2 * p - full[:-2] - full[2:]) / spacing
                 + spacing * (p**3 - p))
        matrix = (np.diag(1 / spacing + spacing * (3 * p**2 - 1))
                  + np.diag(off, 1) + np.diag(off, -1))
        if np.max(np.abs(force)) < 1e-13:
            break
        p = p - np.linalg.solve(matrix, force)
    assert np.max(np.abs(force)) < 1e-10
    full = np.concatenate([[-1.0], p, [1.0]])
    return 0.25 * np.sum(np.diff(full)**2) / spacing + spacing * np.sum((p**2 - 1)**2) / 4


assert abs(lattice_wall(0.1, True) - 2 / 3) < 1e-3
unit = a * P0**2 * length
on_plane = unit * lattice_wall(cell / length, False)
between_planes = unit * lattice_wall(cell / length, True)

# depolarizing energy of a 180 degree wall on (010) split by one wall length
eps_background = 7.0
split = P0 * (np.tanh(fine + 0.5) - np.tanh(fine - 0.5)) / 2
depolarizing = length * integrate(split**2, fine) / (2 * epsilon_0 * eps_background)

# ---------- printed numbers ----------
mJ = 1e3
to_eV = 1e-18 / electron_charge
print("REDUCED UNITS (energy unit a P0^2 l)")
print(f"relaxed 90 degree wall energy: {relaxed90:.5f}")
print(f"relaxed 180 degree wall energy: {relaxed180:.5f}")
print(f"relaxed ratio 90/180: {relaxed90 / relaxed180:.5f}")
print(f"largest drift of normal component, 90 wall (P0): {normal_drift:.1e}")
print(f"k=3.5: largest |Py| in relaxed 180 wall (P0): {bound_py:.4f}")
print(f"k=2.5: largest |Py| in relaxed 180 wall (P0): {split_py:.4f}")
print(f"lowest Pz stiffness on 90 wall (a): {stiff90:.4f}")
print(f"lowest Pz stiffness on Ising wall (a): {abs(stiff180):.4f}")
print("EXAMPLE INPUTS (rough, regime of PbTiO3)")
print(f"temperature: {T_use:.0f} K")
print(f"P0: {P0 * 100:.0f} uC/cm2")
print(f"relative permittivity along P, across P: {eps_long:.0f}, {eps_trans:.0f}")
print(f"gradient coefficient g: {g:.1e} J m3/C2")
print(f"plane spacing: {cell * 1e9:.2f} nm")
print("EXAMPLE RESULTS")
print(f"a: {a:.3e} J m/C2")
print(f"b: {b:.3e} J m5/C4")
print(f"wall length l: {length * 1e9:.3f} nm")
print(f"full width 2l: {2 * length * 1e9:.3f} nm")
print(f"|P| at centre of 90 wall: {100 * np.hypot(*path90(0.0)):.1f} uC/cm2")
print(f"90 wall energy: {sigma90 * mJ:.2f} mJ/m2 = {sigma90 * to_eV:.3f} eV/nm2")
print(f"180 wall energy: {sigma180 * mJ:.2f} mJ/m2 = {sigma180 * to_eV:.3f} eV/nm2")
print("NEGLECTED EFFECTS")
print(f"Q11, Q12, Q44: {Q11:.2f}, {Q12:.2f}, {Q44:.2f} m4/C2")
print(f"Young modulus, Poisson ratio: {young / 1e9:.0f} GPa, {poisson:.2f}")
print(f"strain misfit of 90 wall with normal [001]: {100 * mismatch001:.2f} %")
print(f"elastic energy, unrelaxed 90 wall: {frozen90 * mJ:.2f} mJ/m2")
print(f"elastic energy, unrelaxed 180 wall: {frozen180 * mJ:.2f} mJ/m2")
print(f"90 wall with strain: {strained90 * mJ:.2f} mJ/m2")
print(f"180 wall with strain, continuum estimate: {strained180 * mJ:.2f} mJ/m2")
print(f"ratio 90/180 with strain, continuum estimate: {strained90 / strained180:.3f}")
print(f"coupling k from the two permittivities: {k_real:.3f}")
print(f"ratio 90/Ising 180 with that k, straight walls: {sigma90_k / sigma180_k:.3f}")
print(f"Curie-Weiss temperature, constant: {T_zero:.0f} K, {curie:.1e} K")
print(f"180 wall with sixth-order term: {sigma180_sextic * mJ:.2f} mJ/m2")
print(f"trial gradient coefficient ratio 90/180: {gradient_ratio:.2f}")
print(f"energy ratio 90/180 with it: {ratio_gradient:.3f}")
print(f"180 wall on lattice, between planes, no strain: {between_planes * mJ:.2f} mJ/m2")
print(f"lattice pinning barrier, no strain (far larger with it): {abs(on_plane - between_planes) * mJ:.1e} mJ/m2")
print(f"background permittivity: {eps_background:.0f}")
print(f"depolarizing energy, 180 wall split by l: {depolarizing * mJ:.0f} mJ/m2")
print("all tests passed")
```

Output:

```
REDUCED UNITS (energy unit a P0^2 l)
relaxed 90 degree wall energy: 0.33322
relaxed 180 degree wall energy: 0.66644
relaxed ratio 90/180: 0.50000
largest drift of normal component, 90 wall (P0): 9.8e-09
k=3.5: largest |Py| in relaxed 180 wall (P0): 0.0000
k=2.5: largest |Py| in relaxed 180 wall (P0): 0.9999
lowest Pz stiffness on 90 wall (a): 1.1514
lowest Pz stiffness on Ising wall (a): 0.0000
EXAMPLE INPUTS (rough, regime of PbTiO3)
temperature: 300 K
P0: 75 uC/cm2
relative permittivity along P, across P: 80, 120
gradient coefficient g: 1.0e-10 J m3/C2
plane spacing: 0.40 nm
EXAMPLE RESULTS
a: 7.148e+08 J m/C2
b: 1.271e+09 J m5/C4
wall length l: 0.529 nm
full width 2l: 1.058 nm
|P| at centre of 90 wall: 53.0 uC/cm2
90 wall energy: 70.89 mJ/m2 = 0.442 eV/nm2
180 wall energy: 141.79 mJ/m2 = 0.885 eV/nm2
NEGLECTED EFFECTS
Q11, Q12, Q44: 0.09, -0.03, 0.07 m4/C2
Young modulus, Poisson ratio: 150 GPa, 0.30
strain misfit of 90 wall with normal [001]: 6.75 %
elastic energy, unrelaxed 90 wall: 10.58 mJ/m2
elastic energy, unrelaxed 180 wall: 135.73 mJ/m2
90 wall with strain: 80.79 mJ/m2
180 wall with strain, continuum estimate: 242.06 mJ/m2
ratio 90/180 with strain, continuum estimate: 0.334
coupling k from the two permittivities: 2.328
ratio 90/Ising 180 with that k, straight walls: 0.456
Curie-Weiss temperature, constant: 750 K, 1.5e+05 K
180 wall with sixth-order term: 120.11 mJ/m2
trial gradient coefficient ratio 90/180: 0.50
energy ratio 90/180 with it: 0.354
180 wall on lattice, between planes, no strain: 138.55 mJ/m2
lattice pinning barrier, no strain (far larger with it): 5.4e-01 mJ/m2
background permittivity: 7
depolarizing energy, 180 wall split by l: 751 mJ/m2
all tests passed
```
